# Why does my Richardson plot give a tenfold Richardson constant?: test program

```python
# RESULT UNDER TEST: if a Schottky barrier is phi(T) = phi0 - alpha*T and the
# saturation current density is thermionic, the Richardson plot, ln(J0/T^2)
# against 1/(kT), gives the barrier phi0 and the constant A* exp(alpha/k).
# Symbols: phi barrier from the metal Fermi level (eV), alpha its fall (eV/K),
# k Boltzmann constant (eV/K), J0 saturation current density (A/m^2 inside),
# A* Richardson constant, F field at the contact (V/m), N doping (m^-3).
import numpy as np
from scipy import constants as c
from scipy.integrate import trapezoid, solve_ivp

q, hbar, m0 = c.e, c.hbar, c.m_e
k = c.k / q
phi0, alpha = 0.76, 0.2e-3
m_long, m_trans = 0.98, 0.19          # silicon valleys, / m0; measured m_long is nearer 0.92
eps = 11.7 * c.epsilon_0
N = 1e22                              # 1e16 cm^-3
spread = 0.030                        # assumed Gaussian barrier spread, eV
mobility_300, mobility_power = 0.12, -2.2   # m^2/Vs, rough silicon values
temps = np.arange(250.0, 351.0, 10.0)
T_ref = 300.0

A_star = (4 * np.pi * q * c.k**2 * m0 / c.h**3
          * (2 * m_trans + 4 * np.sqrt(m_long * m_trans)))


def linear_barrier(T):
    return phi0 - alpha * T


def flux_from_definition(phi, T):
    """Sum of q*v_x*f over k-space, six valleys, Fermi-Dirac occupation."""
    nodes, weights = np.polynomial.legendre.leggauss(40)
    ux, wx = 3.5 * (nodes + 1), 3.5 * weights
    ut = np.linspace(-7, 7, 57)
    dt = ut[1] - ut[0]
    energy = (ux[:, None, None]**2 + ut[None, :, None]**2
              + ut[None, None, :]**2)
    occupation = 1 / (np.exp(phi / (k * T) + energy) + 1)
    integral = np.sum((wx * ux)[:, None, None] * occupation) * dt**2
    total = 0.0
    for masses in ((m_long, m_trans, m_trans), (m_trans, m_long, m_trans),
                   (m_trans, m_trans, m_long)):
        m = np.array(masses) * m0
        k_scale = np.prod(np.sqrt(2 * m * c.k * T) / hbar)
        v_scale = np.sqrt(2 * c.k * T / m[0])
        total += 2 * q * 2 / (2 * np.pi)**3 * k_scale * v_scale * integral
    return total


def richardson_fit(T, J):
    """Apparent barrier (eV) and apparent Richardson constant (SI)."""
    slope, intercept = np.polyfit(1 / (k * T), np.log(J / T**2), 1)
    return -slope, np.exp(intercept)


# ---- main result: data from the definition, then an ordinary line fit
J_data = np.array([flux_from_definition(linear_barrier(T), T) for T in temps])
phi_plot, A_plot = richardson_fit(temps, J_data)
inflation = np.exp(alpha / k)
assert abs(phi_plot - phi0) < 1e-6
assert abs(A_plot / (A_star * inflation) - 1) < 1e-4
assert 9 < A_plot / A_star < 11

# control: a constant barrier gives the true constant
J_const = np.array([flux_from_definition(0.70, T) for T in temps])
phi_const, A_const = richardson_fit(temps, J_const)
assert abs(phi_const - 0.70) < 1e-6 and abs(A_const / A_star - 1) < 1e-4

# barrier at 300 K recovered from one current and the true constant
J_ref = flux_from_definition(linear_barrier(T_ref), T_ref)
phi_recovered = k * T_ref * np.log(A_star * T_ref**2 / J_ref)
assert abs(phi_recovered - linear_barrier(T_ref)) < 1e-6
J_wrong_pair = A_star * T_ref**2 * np.exp(-phi_plot / (k * T_ref))
assert abs(J_ref / J_wrong_pair / inflation - 1) < 1e-3

# ---- barrier curved like a band gap, same value and slope at 300 K
b = 636.0
coef = alpha * (T_ref + b)**2 / (T_ref**2 + 2 * b * T_ref)
phi_true_zero = linear_barrier(T_ref) + coef * T_ref**2 / (T_ref + b)


def curved_barrier(T):
    return phi_true_zero - coef * T**2 / (T + b)


def curved_slope(T):
    return -coef * (T**2 + 2 * b * T) / (T + b)**2


for T in (200.0, 300.0):              # local tangent rule
    pair = np.array([T - 0.5, T + 0.5])
    y = np.log([flux_from_definition(curved_barrier(t), t) / t**2
                for t in pair])
    local_phi = -(y[1] - y[0]) / (1 / (k * pair[1]) - 1 / (k * pair[0]))
    y_mid = np.log(flux_from_definition(curved_barrier(T), T) / T**2)
    local_A = np.exp(y_mid + local_phi / (k * T))
    assert abs(local_phi - (curved_barrier(T) - T * curved_slope(T))) < 1e-5
    assert abs(local_A / (A_star * np.exp(-curved_slope(T) / k)) - 1) < 2e-3
J_curved = np.array([flux_from_definition(curved_barrier(T), T)
                     for T in temps])
phi_curved, A_curved = richardson_fit(temps, J_curved)
assert phi_curved > phi_true_zero + 0.01


# ---- model estimates of some neglected effects, at zero bias
# tunnelling: parabolic barrier top, without the quantum reflection at the
# metal step, which can outweigh it and raise the apparent barrier
# diffusion: drift-diffusion, only a rough estimate here, since the mean free
# path exceeds the layer in which the barrier falls by kT
def band_density(T):
    m_dos = (m_long * m_trans**2)**(1 / 3) * m0
    return 12 * (m_dos * c.k * T / (2 * np.pi * hbar**2))**1.5


def band_bending(T):
    return linear_barrier(T) - k * T * np.log(band_density(T) / N)


def contact_field(T):
    psi, kT = band_bending(T), k * T
    return np.sqrt(2 * q * N / eps * (psi - kT + kT * np.exp(-psi / kT)))


def image_lowering(T):
    return np.sqrt(q * contact_field(T) / (4 * np.pi * eps))


def top_quantum(T):
    """hbar*omega of the inverted parabola at the barrier top, eV."""
    F = contact_field(T)
    x_top = np.sqrt(q / (16 * np.pi * eps * F))
    return hbar * np.sqrt(2 * F / x_top * q / (m_trans * m0)) / q


def tunnel_factor(T):
    u = top_quantum(T) / (2 * k * T)
    return u / np.sin(u)


def profile(x, T):
    """Depletion barrier with image force, eV, zero at the bare contact."""
    F = contact_field(T)
    width = F * eps / (q * N)
    return F * (-x + x**2 / (2 * width)) - q / (16 * np.pi * eps * x)


def velocities(T):
    """Emission velocity, diffusion velocity, top position, layer width."""
    width = contact_field(T) * eps / (q * N)
    x = np.geomspace(3e-10, width, 6000)
    V = profile(x, T)
    i = np.argmax(V)
    diffusivity = mobility_300 * (T / 300)**mobility_power * k * T
    v_diff = diffusivity / trapezoid(np.exp((V[i:] - V[i]) / (k * T)), x[i:])
    v_emit = A_star * T**2 / (q * band_density(T))
    return v_emit, v_diff, x[i], width


def diffusion_factor(T):
    v_emit, v_diff, _, _ = velocities(T)
    return 1 / (1 + v_emit / v_diff)


def spread_factor(T):
    return np.exp(spread**2 / (2 * (k * T)**2))


# field from the integrated space charge
psi_grid = np.linspace(0, band_bending(T_ref), 20001)
charge = q * N * (1 - np.exp(-psi_grid / (k * T_ref)))
F_ref = np.sqrt(2 / eps * trapezoid(charge, psi_grid))
assert abs(F_ref / contact_field(T_ref) - 1) < 1e-5
# lowering and curvature from the numerical barrier profile
x_fine = np.linspace(1e-9, 8e-9, 70001)
V_fine = profile(x_fine, T_ref)
i_top = np.argmax(V_fine)
assert abs(-V_fine[i_top] / image_lowering(T_ref) - 1) < 0.02
h = 2e-11
x_t = x_fine[i_top]
curvature = -(profile(x_t + h, T_ref) - 2 * profile(x_t, T_ref)
              + profile(x_t - h, T_ref)) / h**2
quantum_numeric = hbar * np.sqrt(curvature * q / (m_trans * m0)) / q
# the formula drops the small bending of the depletion field: few per cent
assert abs(quantum_numeric / top_quantum(T_ref) - 1) < 0.05
# thermal average of the parabolic-barrier transmission
e = np.linspace(-25, 40, 130001)
trans = 1 / (1 + np.exp(-2 * np.pi * e * k * T_ref / top_quantum(T_ref)))
assert abs(trapezoid(np.exp(-e) * trans, e) / tunnel_factor(T_ref) - 1) < 1e-4
# Gaussian average of the Boltzmann factor
d = np.linspace(-10 * spread, 10 * spread, 20001)
gauss = np.exp(-d**2 / (2 * spread**2)) / (spread * np.sqrt(2 * np.pi))
average = trapezoid(gauss * np.exp(-d / (k * T_ref)), d)
assert abs(average / spread_factor(T_ref) - 1) < 1e-6
# emission and diffusion in series: direct solution for unit particle flux
v_emit, v_diff, x_top, width = velocities(T_ref)
D_ref = mobility_300 * k * T_ref


def density_slope(x, n):
    force = (contact_field(T_ref) * (-1 + x / width)
             + q / (16 * np.pi * eps * x**2))
    return 1 / D_ref - n * force / (k * T_ref)


sol = solve_ivp(density_slope, (x_top, width), [1 / v_emit],
                rtol=1e-9, atol=1e-13)
drop = profile(width, T_ref) - profile(x_top, T_ref)
resistance = sol.y[0, -1] * np.exp(drop / (k * T_ref))
assert abs(resistance / (1 / v_emit + 1 / v_diff) - 1) < 2e-3

image_f = np.exp(image_lowering(temps) / (k * temps))
tunnel_f = tunnel_factor(temps)
diffusion_f = np.array([diffusion_factor(T) for T in temps])
spread_f = spread_factor(temps)
effects = {"image force": image_f, "near-top tunnelling": tunnel_f,
           "diffusion": diffusion_f, "barrier spread": spread_f}
refits = {name: richardson_fit(temps, J_data * f)
          for name, f in effects.items()}
for fit in refits.values():           # in these models both readings fall
    assert fit[0] < phi0 and fit[1] < A_plot
refits["all four"] = richardson_fit(
    temps, J_data * image_f * tunnel_f * diffusion_f * spread_f)

# ---- printed numbers
cm = 1e-4                             # A/m^2 to A/cm^2
print(f"Boltzmann constant k = {k*1e3:.6f} meV/K")
print(f"barrier fall alpha = {alpha*1e3:.3f} meV/K")
print(f"extrapolated barrier phi0, input = {phi0:.3f} eV")
print(f"masses: long {m_long:.2f}, transverse {m_trans:.2f} (m0)")
print(f"true A* = {A_star*cm:.1f} A/cm2K2")
print(f"alpha/k = {alpha/k:.4f}")
print(f"exp(alpha/k) = {inflation:.3f}")
print(f"alpha for exactly tenfold = {k*np.log(10)*1e3:.4f} meV/K")
print("T (K) | phi (eV) | 1/kT (1/eV) | J0 (A/cm2) | ln(J0/T2)")
for i in (0, 5, 10):
    T, J = temps[i], J_data[i] * cm
    print(f"{T:.0f} | {linear_barrier(T):.3f} | {1/(k*T):.4f} | "
          f"{J:.4e} | {np.log(J/T**2):.4f}")
print(f"fit: apparent barrier = {phi_plot:.4f} eV")
print(f"fit: apparent constant = {A_plot*cm:.0f} A/cm2K2")
print(f"fit: apparent/true constant = {A_plot/A_star:.3f}")
print(f"control, constant barrier: barrier = {phi_const:.4f} eV")
print(f"control: apparent/true constant = {A_const/A_star:.4f}")
print(f"300 K barrier from J0 and true A* = {phi_recovered:.4f} eV")
print(f"300 K J0 from phi0 and true A* = {J_wrong_pair*cm:.3e} A/cm2")
print(f"curved barrier: true 0 K value = {phi_true_zero:.4f} eV")
print(f"curved barrier: plot gives = {phi_curved:.4f} eV")
print(f"curved: excess over 0 K = {(phi_curved-phi_true_zero)*1e3:.1f} meV")
print(f"curved: apparent/true constant = {A_curved/A_star:.2f}")
print(f"doping N = {N*1e-6:.1e} cm^-3")
print(f"N / band density at 300 K = {N/band_density(T_ref):.2e}")
print(f"band bending at 300 K = {band_bending(T_ref):.3f} eV")
print(f"contact field at 300 K = {contact_field(T_ref)*1e-8:.4f} MV/cm")
print(f"depletion width at 300 K = {width*1e9:.0f} nm")
print(f"image lowering at 300 K = {image_lowering(T_ref)*1e3:.1f} meV")
print(f"barrier-top hbar*omega, 300 K = {top_quantum(T_ref)*1e3:.1f} meV")
print(f"tunnelling factor at 300 K = {tunnel_factor(T_ref):.3f}")
print(f"mobility at 300 K, assumed = {mobility_300*1e4:.0f} cm2/Vs")
print(f"mobility power of T, assumed = {mobility_power:.1f}")
print(f"emission velocity at 300 K = {v_emit*100:.2e} cm/s")
print(f"diffusion velocity at 300 K = {v_diff*100:.2e} cm/s")
print(f"diffusion factor at 300 K = {diffusion_factor(T_ref):.3f}")
print(f"barrier spread, assumed = {spread*1e3:.0f} meV")
print(f"spread factor at 300 K = {spread_factor(T_ref):.3f}")
print("refit with effect | barrier (eV) | apparent/true constant")
for name, (barrier, constant) in refits.items():
    print(f"{name} | {barrier:.4f} | {constant/A_star:.2f}")
print("tests ok")
```

It prints:

```
Boltzmann constant k = 0.086173 meV/K
barrier fall alpha = 0.200 meV/K
extrapolated barrier phi0, input = 0.760 eV
masses: long 0.98, transverse 0.19 (m0)
true A* = 253.1 A/cm2K2
alpha/k = 2.3209
exp(alpha/k) = 10.185
alpha for exactly tenfold = 0.1984 meV/K
T (K) | phi (eV) | 1/kT (1/eV) | J0 (A/cm2) | ln(J0/T2)
250 | 0.710 | 46.4181 | 7.6946e-08 | -27.4231
300 | 0.700 | 38.6817 | 3.9631e-05 | -21.5435
350 | 0.690 | 33.1558 | 3.5962e-03 | -17.3437
fit: apparent barrier = 0.7600 eV
fit: apparent constant = 2578 A/cm2K2
fit: apparent/true constant = 10.185
control, constant barrier: barrier = 0.7000 eV
control: apparent/true constant = 1.0000
300 K barrier from J0 and true A* = 0.7000 eV
300 K J0 from phi0 and true A* = 3.891e-06 A/cm2
curved barrier: true 0 K value = 0.7357 eV
curved barrier: plot gives = 0.7594 eV
curved: excess over 0 K = 23.7 meV
curved: apparent/true constant = 10.03
doping N = 1.0e+16 cm^-3
N / band density at 300 K = 3.53e-04
band bending at 300 K = 0.495 eV
contact field at 300 K = 0.0381 MV/cm
depletion width at 300 K = 246 nm
image lowering at 300 K = 21.6 meV
barrier-top hbar*omega, 300 K = 32.8 meV
tunnelling factor at 300 K = 1.070
mobility at 300 K, assumed = 1200 cm2/Vs
mobility power of T, assumed = -2.2
emission velocity at 300 K = 5.02e+06 cm/s
diffusion velocity at 300 K = 3.42e+07 cm/s
diffusion factor at 300 K = 0.872
barrier spread, assumed = 30 meV
spread factor at 300 K = 1.961
refit with effect | barrier (eV) | apparent/true constant
image force | 0.7346 | 8.79
near-top tunnelling | 0.7554 | 9.12
diffusion | 0.7506 | 6.13
barrier spread | 0.7243 | 5.06
all four | 0.6849 | 2.36
tests ok
```
